# Why [001]-poled rhombohedral relaxor crystals show low hysteresis

## The symmetry that fixes the answer

A rhombohedral ferroelectric has eight polar directions of type ⟨111⟩. Poling along [001] keeps the four with $P_z>0$, namely [111], [-111], [-1-11] and [1-11]. A quarter turn $R$ about [001] carries each of these into the next, and the last into the first. Let $G_0(\mathbf P)$ be the energy per volume of the stress-free crystal, and let the internal field $\mathbf E$ lie along [001]. The energy in the field is $G=G_0(\mathbf P)-\mathbf E\cdot\mathbf P$. Cubic symmetry gives $G_0(R\mathbf P)=G_0(\mathbf P)$. Because $R$ leaves $\mathbf E$ unchanged, $\mathbf E\cdot R\mathbf P=\mathbf E\cdot\mathbf P$. A minimum of $G$ is therefore turned into another minimum of the same energy:

$$G_1(E)=G_2(E)=G_3(E)=G_4(E).$$

This holds at every field for which the variants exist, including all changes of $\mathbf P$ that the field induces.

Now differentiate the energy of one variant with respect to a field along the unit vector $\mathbf n$. At a minimum $\partial G/\partial\mathbf P=0$, so the change of $\mathbf P$ does not contribute and

$$\frac{dG_i}{dE}=-\mathbf n\cdot\mathbf P_i .$$

Equal energies at all fields thus imply equal $P_z$. The strain $S_{33}=Q_{11}P_z^2+Q_{12}(P_x^2+P_y^2)$ is also equal, since $R$ preserves $P_z$ and $P_x^2+P_y^2$. Two things follow. The field does not push the walls between the four variants. If something else moves such a wall, the measured $P_z$ and $S_{33}$ stay the same.

This removes one source of hysteresis, wall motion driven by the field. Whether the total is low depends on the other sources, taken in turn below. The drive is unipolar throughout. A reversed field would favour the four opposite variants and, if strong enough, cause lossy switching.

## Contribution 1: the field energy of the variants

To lowest order each variant keeps its zero-field polarization $P_0$, and its field energy is $-P_0E\cos\theta$, with $\theta$ the angle between $\mathbf P$ and $\mathbf E$.

- Field along [001]: $\cos\theta=1/\sqrt3$ for all four variants.
- Field along [111]: $\cos\theta=1$ for [111], and $(-1+1+1)/3=1/3$ for the other three variants with a positive projection.

The [111] field therefore drives the walls with the energy difference

$$\Delta G=P_0E-\tfrac13P_0E=\tfrac23P_0E .$$

The example uses $P_0=40$ µC/cm² and $E=10$ kV/cm. One µC/cm² times one kV/cm is 1 kJ/m³, so $\Delta G=2\cdot40\cdot10/3=267$ kJ/m³. For [001] the common field energy is $-400/\sqrt3=-231$ kJ/m³ and the difference is zero.

The next order is the energy of induced polarization, $-\tfrac12\chi(\theta)E^2$, with $\chi(\theta)=\chi_\parallel\cos^2\theta+\chi_\perp\sin^2\theta$. Here $\chi_\parallel=600\,\varepsilon_0$ acts along $\mathbf P$ and $\chi_\perp=6000\,\varepsilon_0$ across it. For the [111] field the three unfavoured variants have $\chi=(600+8\cdot6000)\varepsilon_0/9=5400\,\varepsilon_0$, against $600\,\varepsilon_0$ for the favoured one. They gain $\tfrac12\cdot4800\,\varepsilon_0E^2\approx21$ kJ/m³ more, which lowers the drive to about 245 kJ/m³. Full minimization gives 246 kJ/m³. For [001] the same correction is equal in all four variants and cancels.

## Contribution 2: wall friction

Let $v_i$ be the volume fractions, with $\sum_i v_i=1$. Internal fields and stresses are represented by a term that favours equal shares:

$$W=\sum_i v_iG_i(E)+\frac h2\sum_i\left(v_i-\tfrac14\right)^2,\qquad \mu_i=\frac{\partial W}{\partial v_i}=G_i+h\left(v_i-\tfrac14\right).$$

Volume passes from variant $i$ to variant $j$ when $\mu_i-\mu_j$ reaches a friction threshold $f$. A transfer $dV>0$ then changes $\sum_i\mu_i\,dv_i$ by $-f\,dV$. With $P$ the mean polarization along the field,

$$dW=-P\,dE-f\,dV .$$

Over a closed cycle $\oint dW=0$ and $\oint d(PE)=0$, so

$$\oint E\,dP=-\oint P\,dE=f\,V_{\rm moved}.$$

The loop area is the friction times the fraction moved per cycle. The chosen values, $f=50$ and $h=100$ kJ/m³, are the same for both cuts.

**Field along [111].** From equal shares, motion starts at $\tfrac23P_0E=f$, or $E=3\cdot50/(2\cdot40)=1.9$ kV/cm. The crystal becomes single-domain when $\Delta G=f+h=150$ kJ/m³, which the available 246 kJ/m³ exceeds. On unloading, the restoring term moves volume back until, at $E=0$, $h(v_1-v_j)=f$, so $v_1-v_j=0.5$. With $v_1+3v_j=1$ this gives $v_1=0.625$. In every later cycle a fraction 0.375 moves out and the same fraction moves back, 0.75 in all. The loss is then $0.75\cdot50=37.5$ kJ/m³ per cycle, and the area computed directly from $E$ and $P$ agrees.

**Field along [001].** Here $\mu_i-\mu_j=h(v_i-v_j)$ does not contain the field. For shares 0.4, 0.3, 0.2 and 0.1 the largest difference is $100\cdot0.3=30$ kJ/m³, below the friction, and nothing moves. Had it been larger, the shares would have adjusted once and then stayed, because cycling the field does not change the difference.

**A lossless [111] crystal.** If the restoring term is made negligible, the [111] crystal moves 0.75 of its volume in the first cycle and none in the third. A [111] crystal that stays single-domain thus has no wall loss either. Its strain response along the field is small, however, as Contribution 3 shows. A [001] crystal combines a large response with several variants whose walls are not driven.

## Contribution 3: rotation inside each variant

With the walls at rest, the response comes from $\mathbf P$ turning towards the field. A model energy that shows this is

$$G_0=-\tfrac a2P^2+\tfrac b4P^4-k(P_x^2P_y^2+P_y^2P_z^2+P_z^2P_x^2)-mP_x^2P_y^2P_z^2,$$

with $k,m>0$. This energy is meant only for $|\mathbf P|$ near $P_0$: along [111] the $m$ term makes it fall without bound near 2 C/m², beyond a barrier of order 200 MJ/m³, so the states below are local minima. By mirror symmetry take $\mathbf P=(p,p,q)$, so $P^2=2p^2+q^2$. Then

$$G=-\tfrac a2P^2+\tfrac b4P^4-k(p^4+2p^2q^2)-mp^4q^2-Eq .$$

Setting $\partial G/\partial p=0$ and dividing by $2p$ gives

$$a=bP^2-2k(p^2+q^2)-2mp^2q^2
\;\Rightarrow\;
p^2=\frac{a-(b-2k)q^2}{2(b-k-mq^2)} .$$

Setting $\partial G/\partial q=0$ gives $E=q\,(bP^2-a-4kp^2-2mp^4)$. The first condition replaces $bP^2-a$ by $2k(p^2+q^2)+2mp^2q^2$, and the terms combine to

$$E=2q\,(q^2-p^2)(k+mp^2).$$

Each $q$ belongs to one field. Reversibility also requires stability:

- For the motion $P_x-P_y$ the stiffness is $G_{xx}-G_{xy}$. At the minimum $G_{xx}=2bp^2$ and $G_{xy}=p^2(2b-4k-4mq^2)$, so the stiffness is $4p^2(k+mq^2)>0$.
- For equal changes of $P_x$ and $P_y$ it is $G_{xx}+G_{xy}=4p^2(b-k-mq^2)$, positive for the parameters used.
- With $p$ following $q$, the remaining stiffness is $dE/dq$.

The variant is therefore stable, and the response reversible, while $E(q)$ rises.

At zero field $p^2=q^2=u=P_0^2/3$. The first stiffness becomes $1/\chi_\perp=4u(k+mu)$, so small $k$ and $m$ mean easy rotation. The angular formula for $\chi$ with $\cos^2\theta=1/3$ gives

$$\chi_{33}=\frac{\chi_\parallel+2\chi_\perp}{3}=\frac{600+12000}{3}\,\varepsilon_0=4200\,\varepsilon_0 ,$$

of which rotation supplies 4000.

For the strain, split the field into its parts along and across $\mathbf P$. This gives $dq/dE=\chi_{33}$ and $dp/dE=(\chi_\parallel-\chi_\perp)/3=-1800\,\varepsilon_0$. Differentiating $S_{33}=Q_{11}q^2+2Q_{12}p^2$ at $p=q=P_0/\sqrt3$,

$$d_{33}=\frac{2P_0}{\sqrt3}\left[Q_{11}\chi_{33}+2Q_{12}\frac{\chi_\parallel-\chi_\perp}{3}\right].$$

With $Q_{11}=0.055$ and $Q_{12}=-0.025$ m⁴/C² the bracket is $(231+90)\varepsilon_0$, and $d_{33}\approx1310$ pm/V. Both terms are positive: $P_z$ grows while the in-plane components shrink.

A single-domain [111] crystal in a [111] field cannot use rotation, because $\mathbf P$ already lies along the field. Its strain in that direction is $(Q_{11}+2Q_{12}+Q_{44})P^2/3$, so its coefficient is $2P_0\chi_\parallel(Q_{11}+2Q_{12}+Q_{44})/3$. With $Q_{44}=0.03$ m⁴/C² this is only about 50 pm/V.

At 10 kV/cm, $p$ has fallen from 23.1 to 21.4 µC/cm² and $q$ has risen to 26.5 µC/cm². The strain gain is 0.13 %. The work put in is roughly $\tfrac12E\,\Delta q=\tfrac12\cdot10\cdot3.4\approx17$ kJ/m³, and it is returned on unloading. The [111] cycle at the same peak field loses about twice that amount.

## Contribution 4: the jump that ends reversibility

At higher field the variants give way to the tetragonal state $p=0$, for which $E=-aq+bq^3$. Its stiffness against an in-plane component is $-a+(b-2k)q^2$. On unloading this vanishes at $q_T^2=a/(b-2k)$, where the field is

$$E_{\rm down}=q_T(bq_T^2-a)=2kq_T^3 .$$

With $a=1.017\times10^8$, $b=7.06\times10^8$ and $k=1.76\times10^7$ in SI units, $q_T=0.389$ C/m² and $E_{\rm down}=20.8$ kV/cm. On loading, the variant survives to the maximum of $E(q)$, at 30.7 kV/cm. A cycle to 40 kV/cm crosses both jumps and loses 72 kJ/m³, although the four variants have equal energies throughout. Equal energies are thus not sufficient for low hysteresis. In the model, the peak field must also stay below the jump on loading. The two phases already have equal energy at about 28 kV/cm, so a real crystal, in which the tetragonal phase can nucleate at defects, may transform before 30.7 kV/cm.

The sixth-order term is responsible for this window, and it must be large enough. Here $m=1.32\times10^9$ in SI units, chosen to supply 80 % of the rotational stiffness $k+mu$. With $a$, $b$ and $k$ fixed, a fifth of this $m$ still gives a continuous transition, and half of it gives a window only from 20.8 to 22.0 kV/cm. The jump field on loading thus reflects this choice. For $m=0$ and $b>2k$, $p^2$ falls steadily as $q$ grows, so $E=2kq(q^2-p^2)$ rises all the way to $p=0$. The transition is then continuous and has no hysteresis.

## Contribution 5: imperfections that restore a drive

**Tilt.** Let the field lean by $\delta$ from [001] towards [110]. The variants $(p,p,q)$ and $(-p,-p,q)$ differ by $\Delta\mathbf P=(2p,2p,0)$, and the in-plane field is $E\sin\delta\,(1,1,0)/\sqrt2$. To leading order in $\delta$ the drive is

$$\Delta G=2\sqrt2\,pE\sin\delta .$$

It reaches $f$ at $\sin\delta=50/(2.83\cdot21.4\cdot10)$, or $\delta=4.7^\circ$. With fully relaxed variants, nothing moves at 0.95 of this angle, and a fraction 0.0125 moves at 1.05 of it. That small transfer unbalances the two shares by 0.025, a restoring drive of 2.5 kJ/m³. This cannot overcome the friction, so the loss occurs once and is not repeated.

**Shear stress.** A stress $\tau_{xy}$ adds $-\tau Q_{44}P_xP_y$. Variants with $P_xP_y=\pm p^2$ then differ by $2\tau Q_{44}p^2$, which, with the value of $p$ at 10 kV/cm, equals $f$ at $\tau\approx18$ MPa for $Q_{44}=0.03$ m⁴/C². At zero field $p$ is larger, and about 16 MPa is enough to start wall motion. Normal stress along [100] does not separate the four, because their $S_{11}$ is equal.

**Wall orientation.** The strains of $(p,p,q)$ and $(-p,p,q)$ differ only in the components $xy$ and $xz$, in the ratio $p:q$. They fit together on a wall with normal $(0,p,q)$, which turns by 6° between zero field and 10 kV/cm. If the wall stays fixed, the mismatch energy is at most about 5 kJ/m³ for an assumed shear modulus of 50 GPa, the value for a region that takes up the whole mismatch. That is about a tenth of the friction.

## The model beside real crystals

The parameters are round values in the rough regime of PMN-PT near 30 % PbTiO₃. Good crystals of this kind reach a $d_{33}$ of roughly 1500 to 2000 pm/V, so the model responds somewhat too weakly. The friction and the restoring stiffness are choices, not measurements. Halving $f$ does not halve the 37.5 kJ/m³: the moved fraction grows to 1.125 and the loss is 28 kJ/m³. It does lower the tilt threshold to about 2.4°. Real devices depart from the ideal orientation: at 10 kV/cm a 2° cutting error gives a drive of at most about 21 kJ/m³, reached for a tilt towards [110], below the assumed friction but close to half of it. They also warm up. If softening halves $k$ with the other coefficients fixed, a mild change that raises $\chi_\perp$ only to about $6900\,\varepsilon_0$, the jumps move to 23 kV/cm on loading and 10 kV/cm on unloading, and the equal-energy field to about 20 kV/cm. In the model a 10 kV/cm drive then still stays on the reversible branch, with less margin. These fields are not fitted to a real crystal, whose path in a [001] field can pass through a monoclinic state $(p,0,q)$ that is unstable in this model, so the safe field of a device must be measured. Random local fields, rate dependence and monoclinic phases at rest are left out, so the vanishing [001] loss is a property of the model; a real crystal keeps a small remainder. The numerical output lists the model parameters and the main results.

## Values computed for the example and the checks

```
P0 = 40.0 uC/cm2
relative chi_par, chi_perp = 600, 6000
a = 1.0165e+08 V m/C
b = 7.0588e+08 V m^5/C^3
k = 1.7647e+07 V m^5/C^3
m = 1.3235e+09 V m^9/C^5
Q11, Q12, Q44 = 0.055, -0.025, 0.03 m^4/C^2
wall friction = 50.0 kJ/m3
restoring stiffness = 100.0 kJ/m3
working field = 10.0 kV/cm
[001] simple field energy = -230.9 kJ/m3
[001] relaxed energy change = -248.2 kJ/m3
[001] largest spread of 4 energies = 0.0e+00 J/m3
[111] favoured variant change = -402.6 kJ/m3
[111] other three change = -156.4 kJ/m3
[111] simple drive 2 P0 E/3 = 266.7 kJ/m3
[111] relaxed drive = 246.2 kJ/m3
[111] wall start, simple = 1.875 kV/cm
[111] wall start, relaxed = 1.904 kV/cm
[001] relative chi33 = 4200
[001] small-field d33 = 1313 pm/V
p, q at zero field = 23.09 uC/cm2 (both)
p at working field = 21.43 uC/cm2
q at working field = 26.46 uC/cm2
[001] strain gain at working field = 0.129 %
[001] moved volume per cycle = 0.000
[001] loop area to working field = 7.8e-06 J/m3
[111] moved volume, third cycle = 0.752
[111] loop area, third cycle = 37.50 kJ/m3
[111] friction work, third cycle = 37.58 kJ/m3
[111] no restoring: moved, cycle 1 = 0.750
[111] no restoring: moved, cycle 3 = 0.000
threshold tilt towards [110] = 4.73 deg
moved at 0.95 of that tilt = 0.0000
moved at 1.05 of that tilt = 0.0125
phase jump on loading, formula = 30.71 kV/cm
phase jump on loading, followed = 30.80 kV/cm
phase jump on unloading, formula = 20.83 kV/cm
phase jump on unloading, followed = 20.80 kV/cm
[001] peak of the high-field cycle = 40.0 kV/cm
[001] loop area of that cycle = 72.27 kJ/m3
energy lost in its two jumps = 72.94 kJ/m3
wall turn needed at working field = 6.00 deg
strain mismatch if wall is fixed = 2.29e-04
assumed shear modulus = 50 GPa
mismatch energy, upper size = 5.23 kJ/m3
shear stress that moves walls = 18.1 MPa
k halved: jump on loading = 23.13 kV/cm
k halved: jump on unloading = 10.02 kV/cm
assumed heat capacity = 2.5 MJ/(m3 K)
[111] heating per cycle = 15.0 mK
```
